# Why crystal truncation rods of a stepped surface follow the average surface normal

Anyone who calculates or measures a crystal truncation rod from a miscut crystal must decide which path to follow in reciprocal space. Starting from the Bragg point $(1,0,1)$, one can raise $l$ at fixed $h=1$, along the normal of the terrace planes, or let $h$ drift with $l$ so that the path follows the normal of the average surface. For a miscut of 1.43°, at the height treated below, the two paths differ by less than one percent of a reciprocal lattice unit, yet for 25 terraces the first path collects about 300 times less intensity than the second. For a regular staircase lit coherently over many terraces, the second path is right. A solvable model shows why, and also when the answer changes.

## The staircase and its repeat vector

Let $x$ point down the stairs, $y$ along the straight step edges and $z$ along the terrace normal. The crystal cell has width $a$ along $x$ and height $c$ along $z$. Each terrace is $M$ cells wide, so its width is $W=Ma$, and each step is one cell high. Going down one step carries the surface into itself. The repeat vector is therefore

$$\mathbf t = Ma\,\hat{\mathbf x}-c\,\hat{\mathbf z}.$$

This vector joins equivalent points on neighbouring terraces, so it lies in the average surface. The average surface is inclined to the terraces by the miscut angle $\alpha$, with

$$\tan\alpha=\frac{c}{Ma}.$$

The vector $a\hat{\mathbf x}$, by contrast, repeats the bulk but not the surface: moved by $a\hat{\mathbf x}$, each step edge lands in the wrong place. This difference decides the direction of the rods.

The momentum transfer is written as $\mathbf q=(2\pi h/a,\,0,\,2\pi l/c)$. The repetition along $y$ confines the scattering to planes of fixed $q_y$, and the plane $q_y=0$ is enough here. Bragg points have integer $h=H$ and $l=L_0$. The scattering is taken as kinematic, meaning that each wave scatters once. This holds along the rods but fails close to the Bragg points, where the calculated intensity diverges. The argument serves X-rays and neutrons alike; only the scattering strengths differ.

## The amplitude as a product

Label the terraces $p=0,\dots,P-1$, the columns within a terrace $j=0,\dots,M-1$, and the depth below the terrace $m=0,1,2,\dots$ A cell then sits at

$$\mathbf r=p\,\mathbf t+ja\,\hat{\mathbf x}-mc\,\hat{\mathbf z}.$$

With the phase convention $e^{i\mathbf q\cdot\mathbf r}$ and cell structure factor $F(\mathbf q)$, the phase of a cell is a sum of three parts, so the amplitude is a product of three sums:

$$A=F\;\sum_{p=0}^{P-1}e^{ip\,\mathbf q\cdot\mathbf t}\;\sum_{j=0}^{M-1}e^{2\pi i jh}\;\sum_{m=0}^{\infty}e^{-2\pi i ml}.$$

The last sum converges once each layer weakens the wave slightly; the loss is then let go to zero. Summing the last two geometric series gives

$$A=F\;S_P\;\frac{1-e^{2\pi iMh}}{1-e^{2\pi ih}}\;\frac{1}{1-e^{-2\pi il}},\qquad S_P=\sum_{p=0}^{P-1}e^{ip\,\mathbf q\cdot\mathbf t}.$$

The second factor is the diffraction pattern of one terrace. It is largest at $h=H$ and first vanishes at $h=H\pm1/M$, a distance $2\pi/W$ away in $q_x$. Together with the depth factor it describes a broad streak along the terrace normal. So one terrace does scatter along its own normal. The factor $S_P$ decides where within this streak the terraces work together.

## Where the terraces agree

From the definitions of $\mathbf q$ and $\mathbf t$,

$$\mathbf q\cdot\mathbf t=\frac{2\pi h}{a}\,Ma-\frac{2\pi l}{c}\,c=2\pi(Mh-l).$$

The terraces add in phase when this is $2\pi s$ with integer $s$, that is, when $Mh-l=s$. A Bragg point meets the condition with $s=MH-L_0$. Inserting this value and solving for $h$ gives the rod through that point:

$$h=H+\frac{l-L_0}{M}.$$

Every integer $s$ is reached, for instance by $H=0$, $L_0=-s$, so each rod of this staircase passes through Bragg points.

To find the direction in space, raise $l$ by $\Delta l$. Then $h$ rises by $\Delta l/M$, and the momentum changes by

$$\Delta\mathbf q=2\pi\,\Delta l\left(\frac{1}{Ma},\,0,\,\frac1c\right),\qquad \Delta\mathbf q\cdot\mathbf t=2\pi\,\Delta l\,(1-1)=0.$$

The rod is perpendicular to $\mathbf t$ and to the step edges, hence normal to the average surface. Its angle from the terrace normal has tangent $(1/Ma)/(1/c)=c/(Ma)=\tan\alpha$. For the rod through the origin this is the law of reflection: the mirror is the average surface.

Now follow the terrace normal instead, keeping $h=H$. The phase step between neighbouring terraces is $2\pi(MH-l)$, which equals $-2\pi(l-L_0)$ up to a multiple of $2\pi$. Each terrace lies one cell lower than the last, and no sideways phase makes up for the drop. The geometric sum gives

$$|S_P|^2=\frac{\sin^2[P\pi(l-L_0)]}{\sin^2[\pi(l-L_0)]}.$$

Away from integer $l$ this stays bounded as $P$ grows, whereas on a rod $|S_P|^2=P^2$. Tilting the path by $\alpha$ adds a phase $2\pi(l-L_0)$ across each terrace, which cancels the phase of the drop.

The direction depends on $\mathbf t$ alone. Anything that respects this repeat, such as a different termination or displaced atoms near the steps, changes the intensity along the rods but not the lines on which they lie.

## Intensity along the rod

On a rod, $Mh=l+s$, so $e^{2\pi iMh}=e^{2\pi il}$. The numerator of the terrace factor then combines with the depth factor:

$$\frac{1-e^{2\pi il}}{1-e^{-2\pi il}}=-e^{2\pi il},$$

which has modulus one. What remains is $1/(1-e^{2\pi ih})$. Since $|1-e^{2\pi ih}|^2=4\sin^2\pi h$ and $h$ differs from an integer by $(l-L_0)/M$,

$$|A|^2=P^2|F|^2R_{L_0},\qquad R_{L_0}=\frac{1}{4\sin^2[\pi(l-L_0)/M]}.$$

A flat surface would give $1/(4\sin^2\pi l)$ per column, which diverges at every integer $l$. The tilted rod diverges only when $l-L_0$ is a multiple of $M$, because that is where it meets its next Bragg point. At other integers $l$ it passes beside a Bragg point that belongs to another rod.

Close to its own Bragg point the sine may be replaced by its argument, so that $R_{L_0}\approx M^2/[4\pi^2(l-L_0)^2]$. This is the flat-surface result for $M$ columns in the same limit. The steps thus leave the leading strength near a Bragg point unchanged and tilt the line on which it lies.

The single rod of a flat surface has been split into $M$ rods per period of $h$. To see what each receives, hold $l$ fixed and integrate the lattice intensity over one period of $h$. All columns have equal modulus and differ in phase alone, so the cross terms between columns integrate to zero, and the result is $PM/(4\sin^2\pi l)$ with or without steps. In the stepped case $|S_P|^2$ integrates to $P$ over a unit of $Mh$, hence to $P/M$ in $h$ for each rod. For large $P$ each rod is so narrow that the other factors are constant across it. Equating the totals,

$$\frac PM\sum_{L_0=0}^{M-1}R_{L_0}=\frac{PM}{4\sin^2\pi l}\quad\Longrightarrow\quad\sum_{L_0=0}^{M-1}R_{L_0}=\frac{M^2}{4\sin^2\pi l}.$$

The number $P$ has dropped out. The lattice intensity missing from the terrace normal is found on the tilted rods.

## Numbers for a vicinal LaMnO₃ surface

Take a LaMnO₃ (001) surface in its pseudocubic description, with the rough typical value $a=c=0.39$ nm, and $M=40$. Then $W=40\times0.39=15.6$ nm, and $\tan\alpha=1/40$ gives $\alpha=1.432°$.

At $l=1.3$, the rod from $(1,0,1)$ lies at $h=1+0.3/40=1.0075$, and the rod from $(1,0,2)$ at $h=1-0.7/40=0.9825$. In momentum they are 0.121 nm⁻¹ and −0.282 nm⁻¹ from the terrace normal. Their separation is $2\pi/W=0.403$ nm⁻¹. A scan across $h$ therefore shows two main peaks, one on each side of $h=1$.

Leave out $|F|^2$ for the moment. One terrace alone gives 612 on the terrace normal and 451 on the first rod, so by itself it prefers its own normal. For $P=25$ terraces the first number is multiplied by 1.528, the second by $25^2=625$:

$$612\times1.528\approx935,\qquad 451\times625\approx2.82\times10^5 .$$

The ratio is about 300 in favour of the average normal. The factor 1.528 is the largest that $|S_P|^2$ can reach on the terrace normal at this $l$. It oscillates with $P$ and vanishes when $P$ is a multiple of 10, so neighbouring values of $P$ give larger ratios.

The first rod carries 73.7% of the flat-surface lattice intensity at this $l$ and the second 13.55%. The other 38 share the rest. The ratio of the first two is nearly $(0.7/0.3)^2=5.44$. The structure factor changes this a little. With the electron numbers of La, Mn and O as scattering strengths, $|F|^2$ is 4397 on the first rod and 4626 on the second, so the full ratio is $5.44\times4397/4626=5.17$. These values hold for a cell cut so that MnO₂ planes form both the terrace top and the step edge. Away from integer $h$ and $l$, $F$ depends on that cut: with a LaO plane on top the ratio is 5.73.

The direction was also tested without using the rod law. The waves from the columns of a 100-terrace staircase were summed, the strongest $h$ was located at five heights between $l=1.1$ and $1.4$, and a line was drawn through the results. It is tilted by 1.432°, as is a straight line fitted to the surface heights. Cutting the LaMnO₃ lattice atom by atom along the average plane, instead of in whole cells, again gives 1.432°. A steeper staircase with $M=7$, $a=0.4$ nm and $c=0.6$ nm gives 12.09° for both rod and surface.

## A rod belongs to a face

Suppose the crystal has a stepped top but a flat bottom parallel to the terraces. Let a column reach from layer $-T$ up to layer $g$. Its sum is

$$\sum_{k=-T}^{g}e^{2\pi ilk}=\frac{e^{2\pi il(g+1)}-e^{-2\pi ilT}}{e^{2\pi il}-1}.$$

The first term follows the height $g$ of the top and gives the tilted rods. The second is the same for all columns, so it adds in phase at integer $h$, along the terrace normal. Each face sends out a rod along its own average normal. A column sum for such a crystal at $l=1.3$ showed both: one peak at $h-1=0.0075$, the other at zero to within $2\times10^{-6}$. A rod along the normal of the lattice planes may therefore come from a buried flat interface, even when the top surface is miscut.

## Steps that bunch in pairs

Let the steps pair up regularly, so that terraces are $2M$ cells wide and steps two cells high. The average surface is unchanged, but the shortest repeat is now $2\mathbf t$. The terraces agree when $2(Mh-l)=s'$, with $s'$ an integer. Even $s'$ gives the old rods. Odd $s'$ gives new ones halfway between them, which meet no Bragg point, since $2(MH-L_0)$ is even. Both sets obey $\Delta h=\Delta l/M$ and are normal to the average surface. Column sums gave 1.431° for each set.

The new rods can be strong. On either set $e^{4\pi iMh}=e^{4\pi il}$, so the terrace numerator and the depth factor together have squared modulus

$$\frac{|1-e^{4\pi il}|^2}{|1-e^{-2\pi il}|^2}=\frac{4\sin^2 2\pi l}{4\sin^2\pi l}=4\cos^2\pi l .$$

At fixed $l$ this is common to both sets, and the remaining factor $1/(4\sin^2\pi h)$ favours the rod nearest to integer $h$. At $l=1.3$ that is the new rod at $h-1=(0.3-0.5)/40=-0.005$, ahead of the Bragg rod at $0.0075$. One scan at one height could thus suggest a wrong tilt. The slope of a rod followed through several heights gives the right one.

## When the terraces are uneven

Real terraces vary in width. Let terrace $p$ begin at column $x_p$ and lie at height $-p$. Summing its columns gives

$$e^{-2\pi ilp}\,\frac{e^{2\pi ihx_{p+1}}-e^{2\pi ihx_p}}{e^{2\pi ih}-1}.$$

When the terraces are added, each edge position $x_p$ occurs twice: once as the end of terrace $p-1$, once as the start of terrace $p$. Its coefficient is

$$e^{-2\pi il(p-1)}-e^{-2\pi ilp}=e^{-2\pi ilp}(e^{2\pi il}-1).$$

Multiplied by the depth factor $1/(1-e^{-2\pi il})$, the last bracket becomes $e^{2\pi il}$. Apart from the two outer ends of the staircase,

$$A=\frac{F\,e^{2\pi il}}{e^{2\pi ih}-1}\sum_p e^{2\pi i(hx_p-lp)}.$$

The scattering now reads as interference between step edges. If the widths $w$ are independent, two edges $r$ steps apart have the average phase factor $\chi^r$, where $\chi=\langle e^{2\pi ihw}\rangle e^{-2\pi il}$. For many terraces the mean square of the edge sum, per terrace, is

$$1+\sum_{r\ge1}(\chi^r+\chi^{*r})=1+\frac{\chi}{1-\chi}+\frac{\chi^*}{1-\chi^*}=\frac{1-|\chi|^2}{|1-\chi|^2}.$$

The intensity per terrace is this expression times $|F|^2/(4\sin^2\pi h)$. Equal widths make $|\chi|=1$ and restore sharp rods. Uneven widths make $|\chi|<1$, and the rods broaden. For a roughly Gaussian spread $\sigma$, in cells, $|\chi|\approx\exp[-2\pi^2\sigma^2(h-H)^2]$. While the exponent is small, the width grows as $(l-L_0)^2$, because $h-H$ grows as $l-L_0$. The rod is sharp near its Bragg point and blurs away from it.

For a spread of 30% of $M$, the full width at $l=1.3$ is 0.0197 nm⁻¹, about one twentieth of the rod separation. The peak lies 1.4% closer to the terrace normal than the regular staircase predicts, as a fraction of its offset. Both $1/\sin^2\pi h$ and $|\chi|$ increase towards $h=H$, which pulls the maximum that way. In 400 simulated staircases of 400 terraces each, the mean intensity around the peak was 0.984 of the formula.

## The real case, and where the rule fails

The lattice constant used here is a rough value for LaMnO₃. A miscut of 1.43° describes a deliberately vicinal surface; at a miscut of 0.1° the terraces would be about 220 nm wide. Terraces of unequal width break the assumption of a regular staircase, and the 30% spread above moves the rod offset by 1.4% at $l=1.3$, and by more at heights farther from the Bragg point. In a 50 nm film whose lower face is stepped in the same way as the upper one, the two faces send their rods along the same lines and interfere. This adds fringes with a period of 0.0078 in $l$, which the single-surface intensity formula omits. LaMnO₃ also has tilted oxygen octahedra and hence a larger true cell. This can lengthen the surface repeat and add rods, as the paired steps did, but a regular repeat along the average surface still fixes their direction.

Other omissions affect the intensity more than the geometry. A rough allowance for the fall of the atomic form factors with angle leaves about two thirds of $|F|^2$ on the first rod, yet changes the ratio of the two rods by less than one percent, because both lie at nearly the same momentum transfer. Thermal vibration of 0.01 nm leaves a factor 0.93. For a wavelength of 0.1 nm, a rough attenuation length of 10 µm and equal incidence and exit angles of 9.6°, absorption costs the amplitude $2.3\times10^{-4}$ per layer; at a grazing incidence of 1° the loss is $1.2\times10^{-3}$. Refraction preserves the momentum along the average surface, so it shifts features along the rod without tilting it; the shift is about 0.0004 in $l$ for equal angles and about 0.002 at an incidence of 1°.

The condition that matters most is coherence. With a rough coherence length of 200 nm, peaks are broadened by about $2\pi/200=0.031$ nm⁻¹, far less than the separation of 0.403 nm⁻¹, so the tilted rods are resolved. As the miscut shrinks, $W$ grows and the rods crowd together. Terrace width and coherence length become equal at a miscut of 0.11°. Well below that angle, most coherently lit patches hold a single terrace, their intensities add without interference between terraces, and the measured streak follows the terrace normal to within its width. Its centre does not sit exactly at $h=H$. The broad peak averages the unresolved rods, whose offsets $(l-L_0)/M$ carry weights close to $1/(l-L_0)^2$. Their weighted mean is $\sin(2\pi l)/(2\pi M)$, however short the coherence. Near a Bragg point this equals $(l-L_0)/M$, but it never exceeds $1/(2\pi M)$, which is small against a width of several $1/M$.

For the analysis of a rod this means: compare $W=c/\tan\alpha$ with the coherence length. If $W$ is much smaller and the steps are reasonably regular, follow $h=H+(l-L_0)/M$. If $W$ is much larger, stay at $h=H$. Between the two, the peaks are about as broad as their separation $1/M$ in $h$. Integrate over a window several separations wide and compare with the sum of the rods inside it; a narrower window misses part of the intensity. The values used here are listed in the numerical output.

## Values computed for the example and the checks

```
cell width a = cell height c (rough): 0.39 nm
cells per terrace M: 40
terrace width W: 15.6 nm
X-ray wavelength: 0.1 nm
tilt atan(c/(M a)): 1.432 deg
tilt of rods found in the column sum: 1.432 deg
tilt of line fitted to the surface: 1.432 deg
steep non-cubic stairs: rod tilt: 12.09 deg
steep non-cubic stairs: surface tilt: 12.09 deg
double steps: tilt of Bragg rods: 1.431 deg
double steps: tilt of extra rods: 1.431 deg
atom-by-atom cut: rod tilt: 1.432 deg
chosen height l: 1.3
h of rod from (1,0,1): 1.0075
h of rod from (1,0,2): 0.9825
offset of first rod from terrace normal: 0.1208 nm^-1
offset of second rod from terrace normal: -0.2819 nm^-1
rod separation 2 pi/W: 0.4028 nm^-1
1 terrace, on terrace normal, lattice intensity: 611.8
1 terrace, on first rod, lattice intensity: 450.9
number of terraces P: 25
P terraces, on terrace normal, lattice intensity: 934.7
P terraces, on first rod, lattice intensity: 2.818e+05
cancellation factor on terrace normal: 1.528
in-phase factor P^2: 625
share of flat-rod intensity, first rod: 73.7 %
share of flat-rod intensity, second rod: 13.55 %
lattice intensity ratio first/second rod: 5.44
|F|^2 on first rod: 4397 electrons^2
|F|^2 on second rod: 4626 electrons^2
full intensity ratio first/second rod: 5.17
same ratio with rough form-factor fall-off: 5.196
|F|^2 left after that fall-off: 67.81 %
two-faced crystal: h-1 of flat-face rod: 1.91e-06
two-faced crystal: h-1 of stepped-face rod: 0.0075
terrace-width spread assumed: 30 % of M
disorder: simulation/formula: 0.984
disorder: rod full width: 0.0197 nm^-1
disorder: change of rod offset: -1.4 %
coherence length assumed (rough): 200 nm
coherence broadening: 0.0314 nm^-1
miscut at which W = coherence length: 0.11 deg
refractive decrement: 8e-06
refraction shift along rod, in l: 0.00038
attenuation length assumed (rough): 1e+04 nm
absorption: amplitude loss per layer: 0.00023
rms vibration assumed (rough): 0.01 nm
thermal intensity factor: 0.93
film thickness for fringe estimate: 50 nm
fringe period along rod, in l: 0.0078
```
